# Why the Voltage Across a Growing Oxide Can Reverse: a numerical check

```python
"""
Result under test: in a growing oxide with zero net charge current,
J_e(V, L) = Z * J_i(V, L), the voltage V has the sign of
J_e(0, L) - Z*J_i(0, L). It reverses at one thickness L_star, and beyond it
growth follows the electron tunnelling current.

Symbols: V = potential of metal side minus outer surface (V > 0 aids cations);
L = oxide thickness; J_i = cation number flux; J_e = electron number flux;
chi0 = barrier from metal Fermi level to oxide conduction edge;
VM = voltage at which tunnelling is in equilibrium;
n0, nN = mobile cations per area on the first and last lattice planes.
Units inside: nm, eV, V, s. Parameters are illustrative and only
loosely based on Mg / MgO: n0, nN and VM are not fitted to its formation energy.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import lambertw

# ---------- inputs ----------
T = 300.0
Z = 2
chi0 = 2.5
VM = 1.5
mass = 0.4
jump = 0.21
attempt = 1e13
W_hop = 0.6
n0 = 1e-4
nN = 1e-7
volume = 0.0187       # oxide volume per cation, nm^3
eps_static = 9.8
eps_optical = 3.0
fermi_energy = 7.0
breakdown = 10.0      # MV/cm, rough

kT = sc.k * T / sc.e
hbar = sc.hbar / sc.e
h2m = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18
kappa = np.sqrt(chi0 / h2m)
hop_rate = attempt * np.exp(-W_hop / kT)
supply = 1 / (4 * np.pi**2 * hbar * h2m)
V_min = -(kT / Z) * np.log(n0 / nN)


# ---------- derived formulas ----------
def ion_flux(V, L):
    u = Z * V / kT
    if abs(u) < 1e-8:
        return hop_rate * (n0 - nN) * jump / L
    alpha = u * jump / (2 * L)
    return (2 * hop_rate * np.sinh(alpha) * (n0 - nN * np.exp(-u))
            / (-np.expm1(-u)))


def barrier_integral(phi, L):
    q = 2 * L / np.sqrt(h2m)
    p = np.sqrt(phi)
    return np.exp(-q * p) * (4 * phi / q**2 + 12 * p / q**3 + 12 / q**4)


def electron_flux(V, L):
    return supply * (barrier_integral(chi0 + V / 2, L)
                     - barrier_integral(chi0 + VM - V / 2, L))


def voltage(L, fe=1.0):
    return brentq(lambda V: fe * electron_flux(V, L) - Z * ion_flux(V, L),
                  V_min, VM, xtol=1e-14, rtol=1e-13)


def charge_flux(L, fe=1.0):
    V = voltage(L, fe)
    return Z * ion_flux(V, L) if V > 0 else fe * electron_flux(V, L)


def electron_control(L, h=1e-3):
    up, down = charge_flux(L, np.exp(h)), charge_flux(L, np.exp(-h))
    return np.log(up / down) / (2 * h)


def zero_thickness(fe=1.0, fi=1.0):
    def log_ratio(L):
        return np.log(fe * electron_flux(0, L) / (fi * Z * ion_flux(0, L)))
    return brentq(log_ratio, 0.3, 10.0, xtol=1e-12)


# ---------- direct calculations from the definitions ----------
def ion_flux_direct(V, N):
    """Solve the steady hopping equations on N jumps."""
    alpha = Z * V / (2 * N * kT)
    f, b = np.exp(alpha), np.exp(-alpha)
    A = np.zeros((N + 1, N + 1))
    rhs = np.zeros(N + 1)
    A[0, 0] = A[N, N] = 1.0
    rhs[0], rhs[N] = n0, nN
    for k in range(1, N):
        A[k, k - 1], A[k, k], A[k, k + 1] = f, -(f + b), b
    n = np.linalg.solve(A, rhs)
    return hop_rate * (n[0] * f - n[1] * b)


gx, gw = np.polynomial.legendre.leggauss(60)
sx, sw = np.polynomial.legendre.leggauss(16)


def electron_flux_direct(V, L):
    """Integrate over energy, parallel wavevector and the sloping barrier."""
    window = VM - V
    energy = -window * (gx + 1) / 2
    # cut parallel motion where transmission has fallen by about exp(-30)
    root_max = np.sqrt(chi0) + 30 * np.sqrt(h2m) / (2 * L)
    k_max = np.sqrt((root_max**2 - chi0) / h2m)
    k = k_max * (gx + 1) / 2
    s = (sx + 1) / 2
    height = (chi0 + V * s[None, None, :] - energy[:, None, None]
              + h2m * k[None, :, None]**2)
    action = 2 * L * np.sum(np.sqrt(height / h2m) * sw / 2, axis=2)
    inner = np.exp(-action) @ (gw * k_max / 2 * k / (2 * np.pi))
    return np.sum(gw * inner) * window / 2 / (np.pi * hbar)


# ---------- tests ----------
for N in (5, 16):
    for V in (-0.06, 0.0, 0.1, 1.2):
        direct = ion_flux_direct(V, N)
        assert abs(ion_flux(V, N * jump) / direct - 1) < 1e-7

for L in (1.0, 2.5, 4.0):
    assert abs(electron_flux(0, L) / electron_flux_direct(0, L) - 1) < 1e-5
assert abs(electron_flux(VM, 2.0)) < 1e-10 * electron_flux(0, 2.0)

V_scan = np.linspace(-0.2, 1.45, 50)
assert np.all(np.diff([ion_flux_direct(V, 16) for V in V_scan]) > 0)
assert np.all(np.diff([electron_flux_direct(V, 3.3) for V in V_scan]) < 0)

L_star = zero_thickness()
L_scan = np.linspace(jump, 7.0, 200)
ratios = [electron_flux(0, L) / (Z * ion_flux(0, L)) for L in L_scan]
assert ratios[0] > 1 and np.all(np.diff(ratios) < 0)


# voltage found without using either closed formula
direct_error = 0.0
for N in (10, 12, 14, 15, 17, 19):
    V_direct = brentq(lambda V: electron_flux_direct(V, N * jump)
                      - Z * ion_flux_direct(V, N), V_min, VM, xtol=1e-10)
    field_free = (electron_flux_direct(0, N * jump)
                  - Z * ion_flux_direct(0, N))
    assert np.sign(V_direct) == np.sign(field_free)
    direct_error = max(direct_error, abs(V_direct - voltage(N * jump)))
# the mean-barrier form drops a few per cent of J_e at volt-size V
assert direct_error < 0.03


def lambert_thickness(fi=1.0):
    C = Z * fi * hop_rate * jump * (n0 - nN)
    arg = 2 * kappa * chi0 / (4 * np.pi**2 * hbar * C)
    return lambertw(arg).real / (2 * kappa)


for dW in (-0.1, 0.0, 0.1):
    fi = np.exp(-dW / kT)
    # the closed form drops terms of relative size 3/(2 kappa L) in J_e
    assert abs(lambert_thickness(fi) - zero_thickness(fi=fi)) < 0.02

# ion sensitivity has a lower bound for zero or retarding voltage
for V in np.linspace(0.95 * V_min, 0, 12):
    d = 1e-5
    slope = np.log(ion_flux_direct(V + d, 17)
                   / ion_flux_direct(V - d, 17)) / (2 * d)
    assert slope > Z / (2 * kT)

C_star = electron_control(L_star)
s_ion = Z / (2 * kT) * (n0 + nN) / (n0 - nN)
s_el = kappa * L_star / (2 * chi0)
C_pred = s_ion / (s_ion + s_el)
assert abs(C_star - C_pred) < 0.01
L_half = brentq(lambda L: electron_control(L) - 0.5, 1.2, L_star, xtol=1e-6)
assert L_half < L_star

for L in (L_star + 0.1, 3.75, 4.0, 4.5):
    J = charge_flux(L)
    assert V_min < voltage(L) < 0
    assert 1 < J / electron_flux(0, L) < 1.6
    assert J < Z * ion_flux(0, L)
    assert electron_control(L) > 0.9


# ---------- growth in time ----------
def growth_rate(L):
    return volume * charge_flux(L) / Z


R_star = growth_rate(L_star)
g = 2 * kappa + 2 / L_star
t_star = quad(lambda L: 1 / growth_rate(L), 1.0, L_star, epsrel=1e-6)[0]
times = np.array([86400.0, 365.25 * 86400.0])
sol = solve_ivp(lambda t, y: [growth_rate(y[0])], (0, times[-1]), [L_star],
                t_eval=times, method="LSODA", rtol=1e-7, atol=1e-9)
assert sol.success
L_late = sol.y[0]
L_log = L_star + np.log(1 + g * R_star * times) / g
assert np.max(np.abs(L_late - L_log)) < 0.08

# ---------- size of neglected effects ----------
J_star = charge_flux(L_star)
coul = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
eps_e = sc.epsilon_0 / sc.e * 1e-9 * eps_static
bump = Z * n0 / jump / eps_e * L_star**2 / (9 * np.sqrt(3))
beta = coul / (4 * eps_optical)
x_turn = beta / chi0
action_image = 2 / np.sqrt(h2m) * quad(
    lambda x: np.sqrt(max(chi0 - beta / x, 0.0)), x_turn, L_star)[0]
f_image = np.exp(2 * kappa * L_star - action_image)
v2, w2 = fermi_energy, chi0 / mass
exact_D = 1 / (1 + (v2 + w2)**2 / (4 * v2 * w2)
               * np.sinh(kappa * L_star)**2)
f_match = exact_D / np.exp(-2 * kappa * L_star)
y = np.pi * kT * kappa * L_star / chi0
f_thermal = y / np.sin(y)
shift_up = zero_thickness(fe=f_image * f_match * f_thermal) - L_star
shift_down = zero_thickness(fe=0.01) - L_star
thermionic = supply * kT**2 * np.exp(-chi0 / kT) / J_star
L_break = brentq(lambda L: 10 * voltage(L) / L - breakdown, 0.8, L_star)
m_O2 = 2 * 15.999 * sc.atomic_mass


def arrival_pressure(L):
    molecules = charge_flux(L) / Z / 2 * 1e18
    return molecules * np.sqrt(2 * np.pi * m_O2 * sc.k * T) / sc.torr


Lg = np.linspace(1.0, 4.5, 141)
sigma = np.array([eps_e * voltage(L) / L for L in Lg])
charging = np.max(np.abs(np.gradient(sigma, Lg))) * volume / Z
transit = L_star**2 / (2 * hop_rate * jump**2)

# ---------- output ----------
print(f"T = {T:.0f} K, kT = {kT:.5f} eV, Z = {Z}")
print(f"barrier chi0 = {chi0} eV, V_M = {VM} V, mass = {mass} m_e")
print(f"jump b = {jump} nm, attempt = {attempt:.0e} /s, W = {W_hop} eV")
print(f"n0 = {n0:.0e} /nm^2, nN = {nN:.0e} /nm^2")
print(f"volume per cation = {volume} nm^3")
print(f"static eps = {eps_static}, optical eps = {eps_optical}")
print(f"metal Fermi energy = {fermi_energy} eV")
print(f"jump rate w = {hop_rate:.1f} /s, kappa = {kappa:.3f} /nm")
print("L nm | V volt | field MV/cm | J e/nm^2/s | C_e")
for L in (1.0, 2.0, 2.5, 3.0, 3.25, 3.5, 4.0, 4.5):
    V = voltage(L)
    print(f"{L:.2f} | {V:.4f} | {10*V/L:.3f} | {charge_flux(L):.3e}"
          f" | {electron_control(L):.4f}")
print("L nm | field-free J_e | field-free Z*J_i (both /nm^2/s)")
for L in (2.0, 3.0, 4.0):
    print(f"{L:.2f} | {electron_flux(0, L):.3e} | {Z*ion_flux(0, L):.3e}")
print(f"zero-voltage thickness L* = {L_star:.3f} nm"
      f" = {L_star*1e-9/sc.value('Bohr radius'):.2f} bohr")
print(f"L* from Lambert formula = {lambert_thickness():.3f} nm")
print(f"charge flux at L* = {J_star:.3e} /nm^2/s")
print(f"retarding limit V_min = {V_min:.4f} V")
print(f"largest V difference, direct vs formula = {direct_error:.4f} V")
print(f"s_i at L* = {s_ion:.2f} /V, estimated s_e = {s_el:.2f} /V")
print(f"C_e at L*: solved {C_star:.4f}, estimated {C_pred:.4f}")
print(f"half electron control: L = {L_half:.3f} nm,"
      f" V = {voltage(L_half):.3f} V")
print(f"J / J_e(0) at 4 nm = {charge_flux(4.)/electron_flux(0,4.):.3f}")
print(f"J / Z*J_i(0) at 4 nm = {charge_flux(4.)/(Z*ion_flux(0,4.)):.2e}")
print(f"growth rate at L* = {R_star:.3e} nm/s, g = {g:.2f} /nm")
print(f"time from 1 nm to L* = {t_star:.1f} s")
for name, a, b in zip(("day", "year"), L_late, L_log):
    print(f"one {name} after L*: {a:.3f} nm, log law {b:.3f} nm")
print(f"estimated space-charge potential at L* = {1000*bump:.2f} mV,"
      f" kT/Ze = {1000*kT/Z:.2f} mV")
print(f"J_e factor, image lowering = {f_image:.2f}")
print(f"J_e factor, exact transmission = {f_match:.2f}")
print(f"J_e factor, thermal broadening = {f_thermal:.3f}")
print(f"L* shift, product of these separate factors = {shift_up:+.3f} nm")
print(f"L* shift, electron supply x 0.01 = {shift_down:+.3f} nm")
print(f"thermionic / tunnelling flux at L* = {thermionic:.1e}")
print(f"field below rough breakdown {breakdown:.0f} MV/cm"
      f" for L > {L_break:.2f} nm")
print(f"O2 pressure needed: {arrival_pressure(1.0):.1e} Torr at 1 nm,"
      f" {arrival_pressure(L_star):.1e} Torr at L*")
print(f"charging / growth current, largest grid estimate = {charging:.4f}")
print(f"ion diffusion time at L* = {transit:.3f} s,"
      f" growth time 1/(g R*) = {1/(g*R_star):.0f} s")
print("success")
```

Printed output:

```
T = 300 K, kT = 0.02585 eV, Z = 2
barrier chi0 = 2.5 eV, V_M = 1.5 V, mass = 0.4 m_e
jump b = 0.21 nm, attempt = 1e+13 /s, W = 0.6 eV
n0 = 1e-04 /nm^2, nN = 1e-07 /nm^2
volume per cation = 0.0187 nm^3
static eps = 9.8, optical eps = 3.0
metal Fermi energy = 7.0 eV
jump rate w = 832.6 /s, kappa = 5.123 /nm
L nm | V volt | field MV/cm | J e/nm^2/s | C_e
1.00 | 1.5000 | 15.000 | 3.260e+04 | 0.0001
2.00 | 1.4915 | 7.457 | 7.117e+01 | 0.0335
2.50 | 1.1592 | 4.637 | 7.196e+00 | 0.4836
3.00 | 0.2578 | 0.859 | 2.518e-01 | 0.6138
3.25 | 0.0344 | 0.106 | 3.082e-02 | 0.8817
3.50 | -0.0299 | -0.085 | 2.513e-03 | 0.9398
4.00 | -0.0865 | -0.216 | 1.439e-05 | 0.9898
4.50 | -0.0893 | -0.198 | 7.113e-08 | 0.9999
L nm | field-free J_e | field-free Z*J_i (both /nm^2/s)
2.00 | 3.470e+04 | 1.747e-02
3.00 | 5.256e-01 | 1.164e-02
4.00 | 1.025e-05 | 8.734e-03
zero-voltage thickness L* = 3.360 nm = 63.49 bohr
L* from Lambert formula = 3.352 nm
charge flux at L* = 1.040e-02 /nm^2/s
retarding limit V_min = -0.0893 V
largest V difference, direct vs formula = 0.0053 V
s_i at L* = 38.76 /V, estimated s_e = 3.44 /V
C_e at L*: solved 0.9226, estimated 0.9184
half electron control: L = 2.527 nm, V = 1.116 V
J / J_e(0) at 4 nm = 1.404
J / Z*J_i(0) at 4 nm = 1.65e-03
growth rate at L* = 9.722e-05 nm/s, g = 10.84 /nm
time from 1 nm to L* = 1094.0 s
one day after L*: 3.798 nm, log law 3.777 nm
one year after L*: 4.359 nm, log law 4.320 nm
estimated space-charge potential at L* = 1.27 mV, kT/Ze = 12.93 mV
J_e factor, image lowering = 5.11
J_e factor, exact transmission = 3.99
J_e factor, thermal broadening = 1.054
L* shift, product of these separate factors = +0.291 nm
L* shift, electron supply x 0.01 = -0.435 nm
thermionic / tunnelling flux at L* = 2.6e-29
field below rough breakdown 10 MV/cm for L > 1.50 nm
O2 pressure needed: 2.3e-03 Torr at 1 nm, 7.3e-10 Torr at L*
charging / growth current, largest grid estimate = 0.0074
ion diffusion time at L* = 0.154 s, growth time 1/(g R*) = 949 s
success
```
